# Hartke's Three-Dimensional Average of Poole-Frenkel Emission: a program that tests the result

```python
"""Three-dimensional Poole-Frenkel emission from a Coulomb trap (Hartke).

Result under test: with the barrier unchanged against the force,
    R = 1/2 + (1 + (g - 1) exp(g)) / g**2,   R -> exp(g)/g for large g,
where R is the emission rate relative to zero field,
g = beta sqrt(F) / kT, and beta sqrt(F) is the forward barrier lowering.
Internal units: eV, nm, and V/nm for the field (1 MV/cm = 0.1 V/nm).
coulomb = e^2/(4 pi eps0 eps_r) in eV nm; cosine is measured from the force.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

MV_CM = 0.1  # V/nm
HBAR2_OVER_ME = const.hbar**2 / (const.m_e * const.e) * 1e18  # eV nm^2

# Rough typical values for a low-k organosilicate dielectric
eps_optical = 2.0
eps_static = 2.8
trap_depth = 1.2          # eV
temperature = 378.0       # K
room_temperature = 300.0  # K
main_field = 1.0          # MV/cm
table_fields = [0.3, 0.5, 1.0, 2.0]  # MV/cm
mass_ratio = 0.5          # tunnelling mass / electron mass
trap_density = 1e18       # cm^-3
mean_free_path = 0.5      # nm
breakdown_field = 6.0     # MV/cm


def thermal_energy(kelvin):
    return const.k * kelvin / const.e


def coulomb_strength(eps_r):
    return const.e / (4 * np.pi * const.epsilon_0 * eps_r) * 1e9


kT = thermal_energy(temperature)
coulomb = coulomb_strength(eps_optical)


def reduced_lowering(field_mv, eps_r=eps_optical, energy=kT):
    """g = beta sqrt(F) / kT from the derived lowering formula."""
    return 2 * np.sqrt(coulomb_strength(eps_r) * field_mv * MV_CM) / energy


def hartke(g):
    return 0.5 + (1 + (g - 1) * np.exp(g)) / g**2


def hartke_slope(g):
    derivative = np.exp(g) / g - 2 * (1 + (g - 1) * np.exp(g)) / g**3
    return derivative / hartke(g)


def ray_potential(r, cosine, field):
    return -coulomb / r - field * r * cosine


def numerical_peak(cosine, field):
    """Position and lowering of the barrier on one ray, by maximization."""
    found = minimize_scalar(
        lambda x: -ray_potential(np.exp(x), cosine, field),
        bounds=(np.log(0.05), np.log(1e6)), method="bounded",
        options={"xatol": 1e-8})
    return np.exp(found.x), found.fun


# Closed form against numerically found barriers averaged over directions
nodes, weights = np.polynomial.legendre.leggauss(100)
cosines, weights = (nodes + 1) / 2, weights / 2
for field_mv in [0.001, 0.03, 0.3, 1.0, 2.0]:
    lowerings = np.array(
        [numerical_peak(c, field_mv * MV_CM)[1] for c in cosines])
    average = 0.5 + 0.5 * np.sum(weights * np.exp(lowerings / kT))
    assert abs(average / hartke(reduced_lowering(field_mv)) - 1) < 1e-6

# Against the force the potential has no maximum
radii = np.geomspace(0.05, 1e4, 2000)
for cosine in [-1.0, -0.3, -0.01]:
    assert np.all(np.diff(ray_potential(radii, cosine, MV_CM)) > 0)

# Weak-field series against the angular moments
x, u = sp.symbols("x u", positive=True)
series = sp.expand(sp.series(
    sp.Rational(1, 2) + (1 + (x - 1) * sp.exp(x)) / x**2, x, 0, 5).removeO())
for n in range(1, 5):
    moment = sp.integrate(u**sp.Rational(n, 2), (u, 0, 1))
    assert sp.simplify(series.coeff(x, n) - moment / (2 * sp.factorial(n))) == 0
    assert moment / 2 == sp.Rational(1, n + 2)


def forward_emission(g, lowest_cosine=0.0):
    value, _ = quad(lambda c: np.exp(g * np.sqrt(c)), lowest_cosine, 1,
                    epsabs=0, epsrel=1e-11, limit=200)
    return value / 2


def direct_average(g):
    return 0.5 + forward_emission(g)


# Strong-field prefactor with its first correction
assert abs(direct_average(40.0) * 40 * np.exp(-40.0) - (1 - 1 / 40)) < 1e-8

# Logarithmic slope against finite differences of the direct average
step = 1e-3
for g in [1.0, 5.0, 16.0]:
    difference = (np.log(direct_average(g + step))
                  - np.log(direct_average(g - step))) / (2 * step)
    assert abs(difference - hartke_slope(g)) < 1e-5
assert abs(hartke_slope(100.0) - (1 - 1 / 100)) < 2e-4


def half_emission_angle(g):
    """Angle of the forward cone that carries half of all emission."""
    total = direct_average(g)
    cosine = brentq(lambda c: forward_emission(g, c) / total - 0.5, 0, 1)
    return np.arccos(cosine)


assert abs(half_emission_angle(200.0) / (2 * np.sqrt(np.log(2) / 200)) - 1) < 0.02


def saddle_area(field_mv):
    """Thermal cross-section of the saddle from a numerical curvature."""
    field = field_mv * MV_CM
    position, _ = numerical_peak(1.0, field)
    shift = 0.01

    def potential(rho):
        return -coulomb / np.hypot(position, rho) - field * position

    curvature = 2 * (potential(shift) - potential(0.0)) / shift**2
    return 2 * np.pi * kT / curvature, position


# The saddle subtends the same cone; its area falls as F^(-3/2)
area, peak_radius = saddle_area(main_field)
g_main = reduced_lowering(main_field)
cone_fraction = area / (4 * np.pi * peak_radius**2)
assert abs(cone_fraction * g_main - 1) < 1e-4
assert abs(area / saddle_area(4 * main_field)[0] / 8 - 1) < 1e-3


def barrier_quantum(field_mv):
    """hbar omega of the inverted parabola at the forward barrier top."""
    radius = np.sqrt(coulomb / (field_mv * MV_CM))
    return np.sqrt(HBAR2_OVER_ME / mass_ratio * 2 * coulomb / radius**3)


angles = (np.arange(200) + 0.5) * np.pi / 200


def tunnel_exponent(depth, field_mv):
    """Semiclassical exponent at an energy 'depth' below the barrier top."""
    field = field_mv * MV_CM
    energy = 2 * np.sqrt(coulomb * field) + depth
    middle = energy / (2 * field)
    half_width = np.sqrt(energy**2 - 4 * coulomb * field) / (2 * field)
    r = middle + half_width * np.cos(angles)
    integral = np.mean(np.sqrt(field / r) * np.sin(angles)**2) * np.pi
    return 2 * np.sqrt(2 * mass_ratio / HBAR2_OVER_ME) * half_width**2 * integral


small = 1e-4
parabolic = 2 * np.pi * small / barrier_quantum(main_field)
assert abs(tunnel_exponent(small, main_field) / parabolic - 1) < 2e-3


def tunnelling_gain(field_mv):
    """Forward-ray emission with tunnelling / classical emission.

    The transverse zero-point energy at the saddle is left out;
    it lowers the gain in three dimensions.
    """
    quantum = barrier_quantum(field_mv)
    deepest = trap_depth - reduced_lowering(field_mv) * kT

    def above(energy):
        return np.exp(-energy / kT) / (1 + np.exp(-2 * np.pi * energy / quantum))

    def below(depth):
        exponent = tunnel_exponent(depth, field_mv)
        return np.exp(depth / kT - exponent) / (1 + np.exp(-exponent))

    return (quad(above, 0, 40 * kT)[0]
            + quad(below, 0, deepest, limit=200)[0]) / kT


# One-dimensional reading of three-dimensional data
fit_roots = np.linspace(np.sqrt(0.5), np.sqrt(2.0), 16)
fit_g = reduced_lowering(fit_roots**2)
fit_logs = np.log([direct_average(g) for g in fit_g])
fit_slope = np.polyfit(fit_g, fit_logs, 1)[0]
assert hartke_slope(fit_g[0]) < fit_slope < hartke_slope(fit_g[-1])

print("INPUTS (rough typical values)")
print(f"optical, static permittivity: {eps_optical:.1f}, {eps_static:.1f}")
print(f"trap depth: {trap_depth:.2f} eV")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"tunnelling mass: {mass_ratio:.2f} electron masses")
print(f"trap density: {trap_density:.1e} cm^-3")
print(f"mean free path: {mean_free_path:.2f} nm")
print(f"breakdown field: {breakdown_field:.1f} MV/cm")
print("MAIN CASE")
print(f"field: {main_field:.2f} MV/cm")
print(f"K = e^2/(4 pi eps): {coulomb:.4f} eV nm")
print(f"beta: {g_main * kT / np.sqrt(main_field):.4f} eV/(MV/cm)^0.5")
print(f"forward barrier position: {peak_radius:.3f} nm")
print(f"forward lowering: {g_main * kT:.4f} eV")
print(f"remaining forward barrier: {trap_depth - g_main * kT:.4f} eV")
print(f"gamma: {g_main:.3f}")
print(f"1D enhancement: {np.exp(g_main):.4e}")
print(f"3D enhancement: {hartke(g_main):.4e}")
print(f"1D/3D ratio: {np.exp(g_main) / hartke(g_main):.3f}")
print(f"leading form exp(g)/g: {np.exp(g_main) / g_main:.4e}")
print(f"half-emission cone angle: {np.degrees(half_emission_angle(g_main)):.2f} deg")
print(f"cone estimate: {np.degrees(2 * np.sqrt(np.log(2) / g_main)):.2f} deg")
print(f"backward share of emission: {0.5 / hartke(g_main):.2e}")
print("FIELD TABLE: F (MV/cm), gamma, 1D, 3D, slope S")
for field_mv in table_fields:
    g = reduced_lowering(field_mv)
    print(f"{field_mv:.1f}  {g:.3f}  {np.exp(g):.3e}  {hartke(g):.3e}  {hartke_slope(g):.4f}")
print(f"gamma = 1: 1D {np.exp(1.0):.4f}, 3D {hartke(1.0):.4f}")
print("1D FIT OF 3D EMISSION, 0.5 to 2 MV/cm")
print(f"fitted slope / true beta: {fit_slope:.4f}")
print(f"apparent permittivity: {eps_optical / fit_slope**2:.3f}")
print("NEGLECTED EFFECTS")
for field_mv in [0.5, 1.0, 2.0]:
    print(f"one-ray tunnelling gain (no transverse zero-point energy) at {field_mv:.1f} MV/cm: {tunnelling_gain(field_mv):.2f}")
g_static = reduced_lowering(main_field, eps_static)
print(f"static permittivity: gamma {g_static:.3f}, 3D {hartke(g_static):.3e}")
print(f"optical/static 3D ratio: {hartke(g_main) / hartke(g_static):.1f}")
g_room = reduced_lowering(main_field, energy=thermal_energy(room_temperature))
print(f"at {room_temperature:.0f} K: gamma {g_room:.3f}, 3D {hartke(g_room):.3e}")
spacing = (trap_density * 1e-21)**(-1 / 3)
print(f"trap spacing on a cubic lattice: {spacing:.2f} nm; 2 r_m: {2 * peak_radius:.2f} nm")
print(f"wells at this lattice spacing overlap below: {4 * coulomb / spacing**2 / MV_CM:.3f} MV/cm")
top_width = 2 * np.sqrt(kT * peak_radius**3 / coulomb)
print(f"barrier-top width within kT (parabolic estimate): {top_width:.2f} nm")
print(f"mean free path / top width: {mean_free_path / top_width:.2f}")
print(f"slope with saddle area factor: {hartke_slope(g_main) - 2 / g_main:.4f}")
zero_barrier = trap_depth**2 / (4 * coulomb) / MV_CM
print(f"forward barrier vanishes at: {zero_barrier:.2f} MV/cm")
print(f"main field / breakdown field: {main_field / breakdown_field:.3f}")
print("tests ok")
```

Printed output:

```
INPUTS (rough typical values)
optical, static permittivity: 2.0, 2.8
trap depth: 1.20 eV
temperature: 378 K; kT: 0.03257 eV
tunnelling mass: 0.50 electron masses
trap density: 1.0e+18 cm^-3
mean free path: 0.50 nm
breakdown field: 6.0 MV/cm
MAIN CASE
field: 1.00 MV/cm
K = e^2/(4 pi eps): 0.7200 eV nm
beta: 0.5366 eV/(MV/cm)^0.5
forward barrier position: 2.683 nm
forward lowering: 0.5366 eV
remaining forward barrier: 0.6634 eV
gamma: 16.475
1D enhancement: 1.4289e+07
3D enhancement: 8.1469e+05
1D/3D ratio: 17.540
leading form exp(g)/g: 8.6734e+05
half-emission cone angle: 22.69 deg
cone estimate: 23.50 deg
backward share of emission: 6.14e-07
FIELD TABLE: F (MV/cm), gamma, 1D, 3D, slope S
0.3  9.024  8.298e+03  8.182e+02  0.9024
0.5  11.650  1.146e+05  8.997e+03  0.9222
1.0  16.475  1.429e+07  8.147e+05  0.9432
2.0  23.299  1.314e+10  5.399e+08  0.9590
gamma = 1: 1D 2.7183, 3D 1.5000
1D FIT OF 3D EMISSION, 0.5 to 2 MV/cm
fitted slope / true beta: 0.9450
apparent permittivity: 2.239
NEGLECTED EFFECTS
one-ray tunnelling gain (no transverse zero-point energy) at 0.5 MV/cm: 1.17
one-ray tunnelling gain (no transverse zero-point energy) at 1.0 MV/cm: 1.59
one-ray tunnelling gain (no transverse zero-point energy) at 2.0 MV/cm: 4.88
static permittivity: gamma 13.924, 3D 7.430e+04
optical/static 3D ratio: 11.0
at 300 K: gamma 20.759, 3D 4.750e+07
trap spacing on a cubic lattice: 10.00 nm; 2 r_m: 5.37 nm
wells at this lattice spacing overlap below: 0.288 MV/cm
barrier-top width within kT (parabolic estimate): 1.87 nm
mean free path / top width: 0.27
slope with saddle area factor: 0.8218
forward barrier vanishes at: 5.00 MV/cm
main field / breakdown field: 0.167
tests ok
```
